\section*{Weinberg eigenvalues and the radius of convergence of the Born series}

\subsection*{Premises and conventions}

I consider a nonrelativistic particle of mass $\mu$ in a real, local, central, spin-independent potential $\lambda V(r)$. The coupling $\lambda$ is a complex number, and the physical problem is $\lambda=1$. I write $U=2\mu V/\hbar^2$ and $E=\hbar^2k^2/2\mu$, and I assume
\begin{equation}
M=\int_0^\infty r\,|U(r)|\,dr<\infty . \label{M}
\end{equation}
I take $k>0$ for $E>0$, and $k=i\kappa$ with $\kappa>0$ for $E<0$. In the partial wave $l$ the radial equation is
\begin{equation}
u''+\Big[k^2-\frac{l(l+1)}{r^2}-\lambda U\Big]u=0 . \label{rad}
\end{equation}
I use the standard asymptotic theorem for this equation under \eqref{M}. At the origin a solution behaves as $r^{l+1}$ (the regular solution) or as $r^{-l}$. For $E>0$ it approaches at infinity a combination of free solutions, and this combination determines it uniquely. For $E\le0$ its leading behaviour at infinity is a multiple of either the growing or the non-growing free solution.

My free solutions are the Riccati functions $\hat\jmath_l(z)=zj_l(z)$ and $\hat h_l(z)=izh_l^{(1)}(z)$, so that $\hat\jmath_0=\sin z$ and $\hat h_0=e^{iz}$. They obey $\hat\jmath_l\hat h_l'-\hat\jmath_l'\hat h_l=-1$, and $\mathrm{Im}\,\hat h_l=\hat\jmath_l$ for real $z$. Where I drop index and argument, they are $l$ and $kr$. The outgoing Green function is
\begin{equation}
g(r,r')=-\frac1k\,\hat\jmath_l(kr_<)\,\hat h_l(kr_>) , \label{g}
\end{equation}
where $r_<$ and $r_>$ are the smaller and the larger of $r$ and $r'$. It solves the free equation for $r\ne r'$, and the Wronskian makes its slope jump by 1 at $r=r'$. Hence $gU=G_0(E)V$, with $G_0=(E+i0-H_0)^{-1}$ and $H_0$ the kinetic energy in this partial wave. At $E=0$ I use the limit $g=-r_<^{l+1}r_>^{-l}/(2l+1)$.

For $k>0$ the Lippmann--Schwinger equation $u=\hat\jmath+\lambda gUu$ gives $u\to\hat\jmath+t\,\hat h$ at large $r$, with
\begin{equation}
t(\lambda)=-\frac{\lambda}{k}\int_0^\infty\hat\jmath\,U u\,dr . \label{t}
\end{equation}
For real $\lambda$ I define the phase shift, modulo $\pi$, by $t=e^{i\delta}\sin\delta$. The transition operator, in the units of $U$, obeys $T=\lambda U+\lambda UgT$. Iteration produces the Born series
\begin{equation}
T=\sum_{p\ge1}\lambda^pU(gU)^{p-1},\qquad t=\sum_{p\ge1}c_p\lambda^p,\qquad
c_p=-\frac1k\int_0^\infty\hat\jmath\,U(gU)^{p-1}\hat\jmath\,dr . \label{born}
\end{equation}

\subsection*{A compact kernel}

To work with a bounded operator on $L^2(0,\infty)$ I split the potential as $U=\sigma v^2$, with $v=|U|^{1/2}$ and $\sigma=\mathrm{sign}\,U$. Regrouping the factors in each term of \eqref{born} gives
\begin{equation}
K=v\,g\,\sigma v,\qquad T=\lambda\,\sigma v\Big[\sum_{p\ge0}(\lambda K)^p\Big]v . \label{K}
\end{equation}
I call the operator Born series convergent when the bracket converges in operator norm. Its sum is then $(1-\lambda K)^{-1}$, and this inverse defines $T$ wherever it exists.

Put $b(z)=|z|/(1+|z|)$. For $\mathrm{Im}\,z\ge0$ the small- and large-argument forms of the Riccati functions give, with a constant $C$ that depends on $l$,
\begin{equation}
|\hat\jmath_l(z)|\le C\,b^{\,l+1}e^{\mathrm{Im}\,z},\qquad |\hat h_l(z)|\le C\,b^{-l}e^{-\mathrm{Im}\,z} . \label{bounds}
\end{equation}
Since $b$ increases with $|z|$ and $b\le|z|$, I get $|g|\le C^2r_<\le C^2\sqrt{rr'}$. The Hilbert--Schmidt norm therefore satisfies
\begin{equation}
\|K\|_2^2=\iint|U(r)|\,|g(r,r')|^2\,|U(r')|\,dr\,dr'\le C^4M^2 . \label{HS}
\end{equation}
So $K$ is a Hilbert--Schmidt operator, and hence compact, at every real energy.

\subsection*{The Weinberg eigenvalues}

I define the Weinberg eigenvalues as the nonzero eigenvalues of $K$, that is, $K\chi_n=\eta_n\chi_n$. The function $\psi_n=\eta_n^{-1}g\sigma v\chi_n$ has $v\psi_n=\chi_n$, so that
\begin{equation}
G_0(E)V\psi_n=gU\psi_n=\eta_n(E)\,\psi_n . \label{eig}
\end{equation}
Applying the free radial operator shows that $\psi_n$ solves \eqref{rad} with $\lambda=1/\eta_n$. The Cauchy--Schwarz inequality and the bound on $g$ give $|\psi_n|\le\mathrm{const}\,\sqrt r$, so $\psi_n$ is regular. By \eqref{g} it is proportional to $\hat h$ at infinity: outgoing for $E>0$, decaying for $E<0$, and proportional to $r^{-l}$ at $E=0$.

Conversely, let $\psi$ solve \eqref{rad} with these two boundary conditions. Then $\psi-\lambda gU\psi$ is a free solution with the same boundary conditions, and it vanishes because $\hat\jmath$ and $\hat h$ are independent. The numbers $1/\eta_n$ are thus the couplings at which the regular solution has no incoming or growing part.

By the Riesz--Schauder theorem the nonzero spectrum of a compact operator consists of isolated eigenvalues of finite multiplicity, each a pole of the resolvent, with no accumulation point other than zero. I can therefore order the $\eta_n$ by decreasing modulus and set
\begin{equation}
\rho(E)=\max_n|\eta_n(E)|=|\eta_1(E)| ,
\end{equation}
with $\rho=0$ if there is no nonzero eigenvalue.

\subsection*{The radius of convergence}

The same theorem says that $(1-\lambda K)^{-1}$, and with it $T$, is meromorphic in $\lambda$ with poles at $\lambda=1/\eta_n$. The bracket in \eqref{K} is its Taylor series at $\lambda=0$.

Suppose first that $|\lambda|\rho<1$, and choose $R$ with $|\lambda|<R<1/\rho$. The inverse is holomorphic on the closed disc of radius $R$, where its norm has a maximum $A_R$. Cauchy's estimate gives $\|K^p\|\le A_RR^{-p}$. The series is then dominated by a geometric series of ratio $|\lambda|/R$, and it converges.

Suppose next that $|\lambda|\rho\ge1$. From $K^p\chi_1=\eta_1^p\chi_1$ I get $\|(\lambda K)^p\|\ge|\lambda\eta_1|^p\ge1$. The terms do not tend to zero, and the series diverges. The two cases together give
\begin{equation}
\lambda_{\mathrm c}(E)=\frac{1}{\max_n|\eta_n(E)|},\qquad
\text{convergence at }\lambda=1\iff\max_n|\eta_n(E)|<1 , \label{main}
\end{equation}
where $\lambda_{\mathrm c}$ is the radius of convergence. Reversing the sign of $V$ reverses every $\eta_n$, so a repulsive potential has the same radius as its attractive mirror image.

\subsection*{The amplitude has the same radius}

To carry \eqref{main} over to the number $t$ at $k>0$, I must show that none of the poles drops out of this matrix element. I construct the regular solution $f$ from the Volterra equation
\begin{equation}
f(r)=\hat\jmath(kr)+\frac{\lambda}{k}\int_0^r\big[\hat\jmath(kr)\hat h(kr')-\hat h(kr)\hat\jmath(kr')\big]U(r')f(r')\,dr' . \label{volt}
\end{equation}
By \eqref{bounds} and the ordering of the integration variables, the term of order $p$ in its iteration is at most $C\,b(kr)^{l+1}(2|\lambda|C^2M)^p/p!$ in modulus. Hence $f$ is entire in $\lambda$, and so are
\begin{equation}
F(\lambda)=1+\frac{\lambda}{k}\int_0^\infty\hat h\,Uf\,dr,\qquad
N(\lambda)=\frac{\lambda}{k}\int_0^\infty\hat\jmath\,Uf\,dr .
\end{equation}
In the first term of the integral in \eqref{volt} I write the range $(0,r)$ as $(0,\infty)$ minus $(r,\infty)$. Comparison with \eqref{g} and \eqref{t} then yields
\begin{equation}
f=F\hat\jmath+\lambda gUf,\qquad f\to F\hat\jmath-N\hat h\quad(r\to\infty),\qquad t=-\frac NF . \label{jost}
\end{equation}
The first relation shows that $F(\lambda)=0$ if and only if $1/\lambda$ is a Weinberg eigenvalue. At such a zero $N$ cannot vanish, since $f$ would then tend to zero at infinity and so vanish identically. Every $1/\eta_n$ is therefore a pole of $t$, there are no others, and the series for $t$ has the radius $\lambda_{\mathrm c}$.

Assume that this series converged at some point of the circle $|\lambda|=\lambda_{\mathrm c}$. Then $c_p\eta_1^{-p}\to0$, and consequently
\begin{equation}
(1-\xi)\,t(\xi/\eta_1)=(1-\xi)\sum_{p\ge1}c_p\eta_1^{-p}\xi^p\to0\qquad(\xi\uparrow1) .
\end{equation}
This contradicts the pole at $1/\eta_1$. So \eqref{main} holds for the amplitude too, including the borderline case, for any real central potential that obeys \eqref{M}.

If $\eta_1$ is algebraically simple and all other eigenvalues are smaller in modulus, I can subtract a pole term $A/(1-\lambda\eta_1)$ from $t$ and be left with a function holomorphic in a larger disc. It follows that
\begin{equation}
c_p\sim A\,\eta_1^p,\qquad c_{p+1}/c_p\to\eta_1\qquad(p\to\infty) . \label{ratio}
\end{equation}

\subsection*{Bound states and resonances}

For $E<0$ each $\psi_n$ is regular and decays. So $\eta_n(E)=1$ holds if and only if $V$ has a bound state at $E$ in this partial wave.

For an attractive potential, $U\le0$, the kernel at $E<0$ is $K=|V|^{1/2}(H_0-E)^{-1}|V|^{1/2}$. This operator is self-adjoint and positive, and it increases with $E$. By dominated convergence in \eqref{HS} it tends in norm to the kernel at $E=0$, so $\rho(E)\le\rho(0)$. Thus $\rho(0)<1$ excludes a bound state, and a bound state makes the operator series diverge at threshold.

For $E>0$ I multiply \eqref{eig} by $U\psi_n^*$ and integrate. The kernel $g$ is symmetric, with imaginary part $-\hat\jmath(kr)\hat\jmath(kr')/k$, so
\begin{equation}
\mathrm{Im}\,\eta_n\int_0^\infty U|\psi_n|^2dr=-\frac1k\Big|\int_0^\infty\hat\jmath\,U\psi_n\,dr\Big|^2 . \label{im}
\end{equation}
The right side is nonzero because $N(1/\eta_n)\ne0$. Hence no eigenvalue is real at positive energy, and $\mathrm{Im}\,\eta_n>0$ for an attractive potential. An eigenvalue can pass near 1 there, but it cannot reach 1.

For real $\lambda$ the kernel of \eqref{volt} is real, so $f$ is real and $N=\mathrm{Im}\,F$. Then \eqref{jost} gives $\delta=-\arg F$. I factor out the first zero as $F=(1-\lambda\eta_1)B(\lambda)$, with $B$ entire, and obtain at $\lambda=1$
\begin{equation}
\delta=\delta_1-\arg B(1),\qquad \delta_1=-\arg(1-\eta_1),\qquad
\cot\delta_1=\frac{1-\mathrm{Re}\,\eta_1}{\mathrm{Im}\,\eta_1} . \label{phase}
\end{equation}
For an attractive potential I can take $0<\delta_1<\pi$. This phase rises through $\pi/2$ when $\mathrm{Re}\,\eta_1$ rises through 1, and I call such a passage a resonance. At the crossing $|\eta_1|^2=1+(\mathrm{Im}\,\eta_1)^2>1$, so the Born series diverges there.

\subsection*{The Hulth\'en potential}

I take $l=0$ and $U=-U_0/(e^{r/a}-1)$ with $U_0>0$, which satisfies \eqref{M}. With $z=e^{-r/a}$, $\beta=U_0a^2/\eta$ and $\psi=e^{ikr}w(z)$, equation \eqref{rad} becomes
\begin{equation}
(1-z)\big[zw''+(1-2ika)w'\big]+\beta w=0 .
\end{equation}
The condition at infinity selects $w=\sum_{j\ge0}w_jz^j$ with $w_0=1$. Writing $d_j=j(j-2ika)$ and comparing powers of $z$, I find
\begin{equation}
d_{j+1}w_{j+1}-d_jw_j=-\beta w_j .
\end{equation}
I sum this from $j=0$ to $J$. The left side telescopes to give $d_{J+1}w_{J+1}=-\beta S_J$, where $S_J=w_0+\dots+w_J$. Therefore $S_{J+1}=S_J(1-\beta/d_{J+1})$. Since $\sum_{j\ge1}1/|d_j|$ converges, so does this product, and Abel's theorem gives
\begin{equation}
\psi(0)=w(1)=\prod_{n\ge1}\Big(1-\frac{\beta}{d_n}\Big) .
\end{equation}
Regularity requires one factor to vanish, so
\begin{equation}
\eta_n=\frac{U_0a^2}{n(n-2ika)},\qquad n=1,2,\dots
\end{equation}
For real $k$ the largest modulus belongs to $n=1$. The s-wave Born series thus converges if and only if $U_0a^2<\sqrt{1+4k^2a^2}$. Setting $\eta_n=1$ at $k=i\kappa$ gives the bound states, $\kappa a=(U_0a^2-n^2)/2n$ for $n^2<U_0a^2$.

\subsection*{The square well}

Now I take $U=-U_0$ for $r<a$ and $U=0$ outside, and I put $\gamma=U_0a^2>0$ and $x=ka$. The regular interior solution is $\hat\jmath_l(yr/a)$, where
\begin{equation}
y^2=x^2+\gamma/\eta,\qquad\text{that is,}\qquad \eta=\frac{\gamma}{y^2-x^2} . \label{y}
\end{equation}
I match the quantity $r\psi'/\psi+l$ at $r=a$. By the recurrence $z\hat\jmath_l'+l\hat\jmath_l=z\hat\jmath_{l-1}$, with $\hat\jmath_{-1}=\cos z$, its interior value is $y\hat\jmath_{l-1}(y)/\hat\jmath_l(y)$. At $E=0$ the exterior solution $r^{-l}$ makes it zero. This requires $\cos y=0$ for $l=0$ and $\sin y=0$ for $l=1$, so
\begin{equation}
\eta_n(0)=\frac{\gamma}{(n-\frac12)^2\pi^2}\quad(l=0),\qquad
\eta_n(0)=\frac{\gamma}{n^2\pi^2}\quad(l=1) . \label{zero}
\end{equation}

For the p wave at $k>0$ I insert $\hat\jmath_1=\sin z/z-\cos z$ and $\hat h_1=e^{iz}(1/z-i)$. The matching condition becomes
\begin{equation}
P(y)\equiv\frac{y^2\sin y}{\sin y-y\cos y}=\frac{x^2}{1-ix} . \label{match}
\end{equation}
Near $y=\pi$ the left side is $-\pi(y-\pi)$ to first order, and the right side is $x^2+ix^3+O(x^4)$. Hence $y^2=\pi^2-2x^2-2ix^3+O(x^4)$, and
\begin{equation}
\eta_1=\frac{\gamma}{\pi^2-3x^2-2ix^3+O(x^4)} . \label{thr}
\end{equation}
For $\gamma$ slightly below $\pi^2$ the eigenvalue starts below 1. Its real part grows as $x^2$ while its imaginary part grows as $x^3$, so it passes just above the point 1 in the complex plane. This passage is the p-wave shape resonance of the well.

Matching $\hat\jmath_1+t\hat h_1$ to the interior solution in the same way gives the amplitude,
\begin{equation}
t(\lambda)=-\frac{x\sin x-P\,\hat\jmath_1(x)}{xe^{ix}-P\,\hat h_1(x)},\qquad P=P\big(\sqrt{x^2+\lambda\gamma}\,\big) . \label{twell}
\end{equation}
Its denominator vanishes where \eqref{match} holds with $\eta=1/\lambda$, as \eqref{jost} requires. At $\lambda=1$ the numerator is the imaginary part of the denominator. So $\delta=\pi/2$ where the real part vanishes, which is at
\begin{equation}
P\,(1+x\tan x)=x^2 . \label{res}
\end{equation}

To identify the eigenvalue of largest modulus I use Schur's inequality $\sum_n|\eta_n|^2\le\|K\|_2^2$, in which eigenvalues count with their algebraic multiplicity. If $\eta_1$ denotes the root that continues \eqref{thr}, every other eigenvalue has modulus at most
\begin{equation}
\bar\eta=\big(\|K\|_2^2-|\eta_1|^2\big)^{1/2} . \label{bar}
\end{equation}
In \eqref{HS} I integrate over $r'<r$ and double the result. With $|\hat h_1|^2=1+1/z^2$ and the elementary integral of $\hat\jmath_1^{\,2}$, this gives
\begin{equation}
\|K\|_2^2=\frac{2\gamma^2}{x^4}\int_0^x\Big(1+\frac1{z^2}\Big)\Big(\frac z2+\frac{\sin2z}{4}-\frac{\sin^2z}{z}\Big)dz .
\end{equation}
Whenever $\bar\eta<|\eta_1|$, the root $\eta_1$ is simple and dominant, so $\rho=|\eta_1|$ and \eqref{ratio} applies.

\subsection*{Numerical illustration: a p-wave resonance in a model of electron--Mg scattering}

I model a slow electron meeting a neutral Mg atom by a fixed square well, with an assumed radius $a=0.3$ nm and an assumed depth $V_0=3.8$ eV. All numbers below belong to this model and are not data on Mg. With $\mu$ the electron mass, the energy scale is $\hbar^2/2\mu a^2=0.4233$ eV, and $\gamma=8.976$.

From \eqref{zero} the s wave has $\rho(0)=3.64$, so its operator series diverges at threshold. The p wave, to which I now restrict myself, has $\rho(0)=0.9095$. This is below 1, so the well has no p-wave bound state.

Equation \eqref{res} gives $\delta=\pi/2$ at $E_{\mathrm r}=0.153$ eV. At this energy and three others I solve \eqref{match} by Newton's method, starting from $y=\pi-x^2/[\pi(1-ix)]$. I then take $\eta_1$ from \eqref{y}, $\bar\eta$ from \eqref{bar}, $\delta_1$ from \eqref{phase} and $\delta$ from \eqref{twell}. The phases are in radians, and the third row is $E_{\mathrm r}$.

\begin{center}
\begin{tabular}{ccccccc}
$E$ (eV) & $\mathrm{Re}\,\eta_1$ & $\mathrm{Im}\,\eta_1$ & $\bar\eta$ & $1/|\eta_1|$ & $\delta_1$ & $\delta$ \\ \hline
0.050 & 0.9411 & 0.0074 & 0.263 & 1.0625 & 0.125 & 0.126 \\
0.100 & 0.9708 & 0.0207 & 0.265 & 1.0299 & 0.615 & 0.617 \\
0.153 & 0.9999 & 0.0386 & 0.267 & 0.9994 & 1.568 & 1.571 \\
0.300 & 1.0693 & 0.1017 & 0.274 & 0.9310 & 2.169 & 2.176
\end{tabular}
\end{center}

In every row $\bar\eta<|\eta_1|$, so the fifth column is the radius $\lambda_{\mathrm c}$. In every row $\delta_1$ also agrees with $\delta$ to within 0.01 radian, so this one eigenvalue carries the rise of the phase shift. At $E_{\mathrm r}$ its distance from 1 is $|1-\eta_1|=0.0386$.

To check \eqref{ratio} at $E=0.3$ eV, I extract the Born coefficients from \eqref{twell} by writing it as a quotient of two power series in $\lambda$ and dividing them. I find $c_{11}/c_{10}=1.0693+0.1017\,i$, in agreement with the last row.

In the first two rows $\lambda_{\mathrm c}>1$ and the p-wave Born series converges; at 0.05 eV its terms fall asymptotically by a factor of ten every 38 orders. In the last two rows $\lambda_{\mathrm c}<1$ and the series diverges, although the model has no p-wave bound state; at 0.3 eV its terms grow asymptotically by a factor of ten every 32 orders.